# Shot noise of tunnelling through a single oxide trap

## Problem

A thin oxide separates two electrodes. Electrons cross it one at a time through a trap that holds at most one electron. When the trap is empty, an electron enters from the first electrode at total rate $a$. When it is full, the electron leaves to the second electrode at rate $b$. The bias is high, so neither step runs backwards. Both rates are constant, and each step is memoryless: the chance of a step in the next short interval does not depend on how long the trap has waited.

The Fano factor compares the current noise with that of independent electrons,

$$F=\frac{S(0)}{2eI},$$

where $I$ is the mean current and $S(0)$ is the low-frequency limit of its one-sided noise spectrum.

(a) Show that $F=0.625$ if the entrance rate is three times the exit rate.

(b) An aluminium/SiO$_2$/p-silicon capacitor has an oxide 3.0 nm thick in a field of 5.0 MV/cm, with the gate negative. Where must a trap lie to have $a=3b$, and what current and noise does it give? How firmly does the device hold this ratio?

The algebra uses atomic units, in which $e=\hbar=m_e=1$. A current is then a number of electrons per unit time.

## First estimate by scaling

One electron is delivered per cycle, and a cycle consists of an empty wait followed by a full wait. The mean waits are $1/a$ and $1/b$, so the mean cycle time is

$$T=\frac1a+\frac1b .$$

Let $\sigma$ be the spread (standard deviation) of one cycle time. The cycles are independent, so their variances add, and $n$ cycles take a time $nT$ with spread $\sqrt n\,\sigma$. A timing error of this size corresponds to an error of $\sqrt n\,\sigma/T$ in the number of electrons counted in a fixed long time. The variance of the count, divided by its mean $n$, is therefore about

$$F\approx\frac{\sigma^2}{T^2}.$$

For $a=3b$ the slow step is the exit. As a first estimate, let it supply all the randomness. A memoryless wait has a spread equal to its mean, so $\sigma\approx1/b$. The fast step still lengthens the cycle:

$$T=\frac1{3b}+\frac1b=\frac4{3b},\qquad
F_{\rm est}=\left(\frac{1/b}{4/(3b)}\right)^2=\frac9{16}=0.5625 .$$

The noise should thus lie clearly below the value for independent electrons, $F=1$. The reason is that an electron cannot leave until another has entered, and this spaces the exits more evenly.

## Exact solution

**Occupancy and current.** Let $n$ be the occupancy, 0 or 1, and $p=\langle n\rangle$ the probability that the trap is full. Entrances need an empty trap and exits a full one, so

$$\frac{dp}{dt}=a(1-p)-bp=a-(a+b)p .$$

Write $g=a+b$. Setting the derivative to zero gives the steady values

$$p=\frac ag,\qquad I=bp=\frac{ab}{g}.$$

A deviation $\delta$ from the steady occupancy obeys $d\delta/dt=-g\delta$. The trap therefore forgets its state in a time of order $1/g$.

**Equations for the count.** Let $N$ be the number of exits since $t=0$, with the trap in its steady state from the start. The mean grows as $d\langle N\rangle/dt=bp$. An exit changes $N^2$ by $(N+1)^2-N^2=2N+1$, and it happens at rate $b$ when $n=1$. Hence

$$\frac{d\langle N^2\rangle}{dt}=b\langle(2N+1)n\rangle=2b\langle Nn\rangle+bp .$$

This requires $\langle Nn\rangle$. An entrance takes $n$ from 0 to 1 and raises $Nn$ from 0 to $N$. An exit leaves $n=0$ and lowers $Nn$ from $N$ to 0. Therefore

$$\frac{d\langle Nn\rangle}{dt}=a\langle N(1-n)\rangle-b\langle Nn\rangle
=a\langle N\rangle-g\langle Nn\rangle .$$

**Covariance.** Define $C=\langle Nn\rangle-\langle N\rangle p$, which measures how the count and the occupancy vary together. Since $p$ is constant,

$$\frac{dC}{dt}=a\langle N\rangle-g\langle Nn\rangle-bp^2 .$$

Insert $\langle Nn\rangle=C+\langle N\rangle p$:

$$\frac{dC}{dt}=(a-gp)\langle N\rangle-gC-bp^2=-gC-bp^2,$$

because $gp=a$. At $t=0$ no electron has been counted, so $C(0)=0$ and

$$C(t)=-\frac{bp^2}{g}\left(1-e^{-gt}\right).$$

The sign is negative because an exit raises the count and leaves the trap empty. A count above average thus goes with an occupancy below average, which delays the next exit.

**Variance.** From $\mathrm{Var}\,N=\langle N^2\rangle-\langle N\rangle^2$,

$$\frac{d\,\mathrm{Var}\,N}{dt}=2b\langle Nn\rangle+bp-2\langle N\rangle bp=bp+2bC .$$

The first term alone would give independent electrons. Integrating both terms from 0 to $t$ gives

$$\mathrm{Var}\,N=bpt-\frac{2b^2p^2}{g}\left[t-\frac{1-e^{-gt}}{g}\right].$$

Divide by $\langle N\rangle=bpt$ and use $bp/g=ab/g^2$:

$$\frac{\mathrm{Var}\,N}{\langle N\rangle}
=1-\frac{2ab}{g^2}\left[1-\frac{1-e^{-gt}}{gt}\right].$$

For $gt\gg1$ the bracket tends to 1, and the ratio tends to

$$1-\frac{2ab}{(a+b)^2}=\frac{(a+b)^2-2ab}{(a+b)^2}=\frac{a^2+b^2}{(a+b)^2}.$$

For $gt\ll1$ the bracket tends to 0 and the ratio to 1: in so short a time there is rarely more than one exit, and the spacing between exits has no effect.

**From counts to noise.** It remains to show that this limit is the Fano factor. Let $K(\tau)$ be the correlation function of the current fluctuations. The one-sided spectrum at zero frequency is $S(0)=2\int_{-\infty}^{\infty}K\,d\tau$. The charge passed in time $t$ is the integral of the current, so its variance is a double integral of $K(t_1-t_2)$. The pairs of times with difference $\tau$ occupy a length $t-|\tau|$, which gives

$$\mathrm{Var}\,N=\int_{-t}^{t}(t-|\tau|)K(\tau)\,d\tau .$$

For the exit current, $K$ can be written down. Each exit is a unit pulse, which contributes $I\delta(\tau)$. Just after an exit the trap is empty, and a time $\tau$ later the exit rate has recovered to $bp(1-e^{-g\tau})=I(1-e^{-g\tau})$. Subtracting the product of the means,

$$K(\tau)=I\delta(\tau)+I^2(1-e^{-g|\tau|})-I^2=I\delta(\tau)-I^2e^{-g|\tau|}.$$

This decays in a time $1/g$, so for long $t$ the term in $|\tau|$ can be dropped after division by $t$. Then $\mathrm{Var}\,N/t\to\int K\,d\tau=S(0)/2$. With $\langle N\rangle=It$,

$$S(0)=2I\lim_{t\to\infty}\frac{\mathrm{Var}\,N}{\langle N\rangle}=2IF .$$

In ordinary units this reads $S(0)=2eIF$. The explicit $K$ gives the same $F$ directly: $\int K\,d\tau=I-2I^2/g=I(1-2ab/g^2)$.

An ammeter in the external circuit does not count exits alone. An entrance moves a fraction $\alpha$ of the electron charge round the circuit, and the following exit moves the rest. The total charge is

$$\alpha N_{\rm in}+(1-\alpha)N=N+\alpha(N_{\rm in}-N).$$

The difference $N_{\rm in}-N$ is the change of occupancy, which is $-1$, 0 or 1. Its variance is bounded, and its covariance with $N$ grows no faster than $\sqrt t$. Divided by $t$, both vanish at long times. The measured low-frequency noise therefore has the same Fano factor.

**The ratio three.** With $a=3b$,

$$F=\frac{9b^2+b^2}{(3b+b)^2}=\frac{10}{16}=0.625,$$

as was to be shown. A finite counting time gives a slightly larger value. For $t=20/b$ we have $gt=80$ and a mean count of $\tfrac34\times20=15$. The variance-to-mean ratio is then $1-0.375\,(1-1/80)=0.6297$.

## Comparison

The estimate 0.5625 is 10% below the exact 0.625. What it lacks is the randomness of the fast step. A memoryless wait at rate $a$ has the probability density $ae^{-at}$, with mean $1/a$ and mean square $2/a^2$, hence variance $1/a^2$. With both variances included,

$$\frac{\sigma^2}{T^2}=\frac{1/a^2+1/b^2}{(1/a+1/b)^2}=\frac{a^2+b^2}{(a+b)^2},$$

where the last step multiplies top and bottom by $a^2b^2$. This is the exact result. For $a=3b$ the omitted term is $(1/9)/(16/9)=1/16$, which is the whole difference.

For general $a>b$ the estimate is $a^2/(a+b)^2$, and it falls short by $b^2/(a+b)^2$. When $a\gg b$ this error is of second order in $b/a$, whereas the noise reduction itself is of first order, $1-F\approx2b/a$. The estimate is then good. At $a=b$ it gives 1/4 in place of 1/2, because no step is slow enough to dominate.

The exact formula can also be written

$$F=\frac12+\frac{(a-b)^2}{2(a+b)^2}.$$

The minimum is 1/2, at equal rates. If one rate is much larger than the other, $F$ approaches 1: the slow step alone sets the timing, and its events are nearly independent. At $a/b=100$, $F=0.98$.

Exchanging $a$ and $b$ leaves $F$ unchanged, so a measured value of 0.625 does not reveal which step is slow. With $r=a/b$, the condition $8(r^2+1)=5(r+1)^2$ becomes $3r^2-10r+3=0$, whose roots are $r=3$ and $r=1/3$.

The word "total" in the definition of $a$ matters. Suppose an empty trap can accept either spin, each at rate $3b$, while a second electron is kept out by repulsion. The total entrance rate is then $6b$, and $F=(36+1)/49=0.755$.

## The trap in the capacitor

**Energies.** Measure energy from the gate Fermi level and distance $z$ from the gate. Take a barrier of 3.2 eV at the gate, a conduction-band offset of 3.1 eV between SiO$_2$ and silicon, and a trap level at $-0.2$ eV. The oxide voltage is 1.5 V, so the silicon band edge at the interface lies at $3.2-1.5-3.1=-1.4$ eV. The trap level thus faces filled states in the gate and empty conduction states in the silicon, as one-way transfer requires.

At the trap energy the barrier height $u$ falls linearly, from 3.4 eV at the gate to 1.9 eV at the silicon.

**Rates.** Inside the barrier the wave function decays locally at the rate $\sqrt{2mu}$. The tunnelling probability, its square, is roughly $e^{-A}$ with $A=2\int\sqrt{2mu}\,dz$. In a linear barrier $du=-\mathcal F\,dz$, where $\mathcal F$ is the force on the electron, and so

$$A=\frac{2\sqrt{2m}}{\mathcal F}\int_{u_2}^{u_1}u^{1/2}\,du
=\frac{4\sqrt{2m}}{3\mathcal F}\left(u_1^{3/2}-u_2^{3/2}\right).$$

Here $u_1$ and $u_2$ are the barrier heights at the start and end of the path. Each rate is taken as an attempt rate times $e^{-A}$, with $m=0.4$ and the same attempt rate, $10^{13}$ s$^{-1}$, for both electrodes. The condition $a=3b$ then requires

$$A_{\rm out}-A_{\rm in}=\ln3=1.099 .$$

Solving this numerically for the trap position, with the level held at $-0.2$ eV, gives $z=1.342$ nm, slightly on the gate side of the middle. The barrier height there is $3.4-0.5\times1.342=2.73$ eV, which is the depth of the trap below the oxide conduction band. The exponents are $A_{\rm in}=15.22$ and $A_{\rm out}=16.32$, so

$$a=10^{13}e^{-15.22}\approx2.5\times10^6\ {\rm s^{-1}},\qquad
b=10^{13}e^{-16.32}\approx8.2\times10^5\ {\rm s^{-1}} .$$

**Current and noise.** The trap is full for three quarters of the time and passes $0.75\,b\approx6.1\times10^5$ electrons per second, a current of 98 fA. Independent electrons would give $2eI=3.15\times10^{-32}$ A$^2$/Hz. The trap gives

$$S(0)=0.625\times3.15\times10^{-32}\approx2.0\times10^{-32}\ {\rm A^2/Hz}.$$

This holds well below the corner frequency $(a+b)/2\pi\approx5.2\times10^5$ Hz, which is set by the decay $e^{-g|\tau|}$ of the current correlations.

**Effects that hardly matter here.** The level width $\hbar(a+b)$ is about $2\times10^{-9}$ eV, far below the thermal energy of 0.026 eV at 300 K, which supports the picture of separate steps. At the trap energy a fraction $4\times10^{-4}$ of the gate states is empty. Letting the trapped electron return to them changes $F$ to 0.6252.

Electrons can also tunnel straight through the oxide. In atomic units, for free electrons in the gate, this current density is

$$J=\frac{1}{2\pi^2}\int e^{-A(E)}\,kT\ln\left(1+e^{-E/kT}\right)dE,$$

where $E$ is the energy of motion normal to the oxide and $A(E)$ is taken across its full thickness. Numerical integration upward from the silicon band edge gives $3\times10^{-5}$ A/cm$^2$, or 0.8 fA through a square of side 50 nm. If the effect of the trapped charge on their barrier is neglected, these electrons are independent of the trap. Since each has only a small chance of crossing, they have $F=1$ very nearly. Variances of independent currents add, so the combined value is the current-weighted mean,

$$F=\frac{0.625\times98.2+0.8}{98.2+0.8}=0.628 .$$

The direct current is only a rough value. Conserving the momentum parallel to the oxide, with mass 1 in the gate and 0.4 in the oxide, lowers it to about $1.3\times10^{-5}$ A/cm$^2$, and an oxide mass of 0.5 lowers it to $7\times10^{-7}$ A/cm$^2$. Its small share also rests on the assumed attempt rate: with $10^{12}$ s$^{-1}$ the combined value is 0.654, and the image force discussed below raises the direct share from under 1% to 4–5%. The direct current grows with area, so a much larger capacitor would hide the trap.

**Effects that change the ratio.** The ratio $a/b$ is the exponential of a small difference between two large exponents, and it is correspondingly fragile. The cases below change one thing at a time.

- With mass 0.5 in place of 0.4 and the same position, both exponents grow by $\sqrt{1.25}$. The ratio becomes 3.4 and $F=0.65$.
- The classical image force between two metal plates, with optical permittivity 2.1, lowers the barrier. At the same position and level energy the ratio becomes 2.1 and $F=0.57$. Silicon is not a metal, however: treated as a dielectric of permittivity 11.7 it gives a weaker image on the exit side, and the ratio becomes 3.4 with $F=0.65$. Even the direction of this shift depends on how the silicon screens.
- Moving the trap 0.05 nm towards the gate, at fixed depth below the oxide band, gives a ratio of 8.5 and $F=0.81$. Moving it as far the other way gives 1.05 and $F=0.50$.
- If the lattice relaxes around the trapped electron and lowers its level by 1.0 eV before it leaves, the exit barrier rises by that amount. At the same position the ratio becomes 75 and $F=0.97$.

**The real device.** The thickness, field, barriers and mass are rough typical values for thin SiO$_2$. The attempt rate is an assumed value, uncertain by at least an order of magnitude: a golden-rule estimate for a point-like trap with purely elastic tunnelling gives about $10^{15}$ s$^{-1}$. The current and noise found above are no more certain than that. The mass adds a comparable uncertainty: with 0.5 in place of 0.4, the current at the same position falls from 98 to about 15 fA. Equal attempt rates for the two electrodes are a simplification: any inequality multiplies $a/b$ directly. Spin alone can do this. If the attempt rates are equal per spin and the empty trap accepts either spin, $a$ doubles; then $F=0.755$ at 1.342 nm, and $a=3b$ needs the trap at 1.375 nm. A real oxide trap may also break the assumption of a fixed level, since the lattice can relax around the trapped electron. As the last case shows, a relaxation of 1 eV can move $F$ from 0.625 almost to 1 for a trap at a given place. A relaxing trap can still have $a=3b$; in this model it must then lie 1.48 nm from the gate. The position is therefore a property of the tunnelling model, whereas $F=0.625$ follows from the ratio of the total rates for any one-way, memoryless trap that holds at most one electron and has a single exit rate. If two filled states are entered equally often but emptied at rates in the ratio 1:2, the full wait is no longer memoryless, and an occupancy of three quarters gives $F=0.75$.

Two further conditions concern the measurement. If several independent traps conduct, the result is the current-weighted mean of their Fano factors, and 0.625 no longer identifies a ratio of three. If a nearby charge slowly switches the rates between two pairs of values with different mean currents, the current also fluctuates slowly. This adds low-frequency noise that the constant-rate formula does not contain.

Numbers in the example were calculated in double precision.
